**Sigma orbital spread and valence gaps in pentane and pentasilane**

The program compares carbon and silicon backbones through $v$, the coupling between the two hybrids of a bond, and $g$, the coupling between two hybrids on one atom. It asserts that the analytic levels of the ideal chain agree with matrix diagonalization, and that canonical and localized filled orbitals give the same determinants up to sign. It also asserts that the spread survives at very weak coupling between equal bonds and shrinks to the two inner bonds when the end bonds are detuned. In Hartree–Fock/def2-SVP calculations the top filled orbital of backbone symmetry has a participation number of 3.86 bonds in pentane and 3.91 in pentasilane, out of four. The projected backbone gap depends on how the hybrids are defined; with hybrids taken from the density matrix between bonded atoms it is 29.3 eV for carbon and 16.2 eV for silicon, and most of the difference in the ideal chain comes from silicon's smaller $|v|$. Stretching the C–C bonds of pentane is asserted to reduce both $|v|$ and the gap. The output also sizes electron–hole attraction, a change of mean field, chain twisting and diffuse functions; the orbital gaps are not optical gaps.

## Verification by program

```python
"""Result under test: canonical sigma orbitals spread over the backbone in both
alkanes and polysilanes; silicon's smaller coupling inside each bond brings the
filled and empty valence sigma levels closer together.
Ideal chain: N bonds, two hybrids per bond, v = coupling inside a bond,
g = coupling between two hybrids on one atom (both negative, |g| < |v|).
Levels: E^2 = v^2 + g^2 + 2 v g cos(theta), where
v sin((N+1) theta) + g sin(N theta) = 0. Long-chain gap: 2(|v| - |g|).
Molecular energies are converted to eV; input lengths are in nm.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, dft, mp, lib
from pyscf.lo import iao

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
AUX = "def2-universal-jkfit"
N_ATOMS = 5
N_BONDS = N_ATOMS - 1
LENGTHS = {"C": (0.153, 0.109), "Si": (0.235, 0.148)}


def unit(vector):
    return vector / np.linalg.norm(vector)


def perpendicular(vector, axis):
    return unit(vector - axis * np.dot(vector, axis))


def build_chain(symbol, count, r_xx, r_xh, dihedral=180.0):
    """Hydrogen-terminated chain with tetrahedral angles; coordinates in nm."""
    sine = np.sqrt(8.0) / 3.0
    pos = [np.zeros(3), np.array([0.0, 0.0, r_xx])]
    if count > 2:
        pos.append(pos[1] + r_xx * np.array([sine, 0.0, 1.0 / 3.0]))
    phi = np.radians(dihedral)
    while len(pos) < count:
        axis = unit(pos[-1] - pos[-2])
        side = perpendicular(pos[-3] - pos[-2], axis)
        normal = np.cross(axis, side)
        step = axis / 3 + sine * (np.cos(phi) * side + np.sin(phi) * normal)
        pos.append(pos[-1] + r_xx * step)
    atoms = [(symbol, p) for p in pos]
    for i, p in enumerate(pos):
        if 0 < i < count - 1:
            left, right = unit(pos[i - 1] - p), unit(pos[i + 1] - p)
            outward = -unit(left + right)
            normal = unit(np.cross(left, right))
            directions = [outward / np.sqrt(3) + s * normal * np.sqrt(2 / 3)
                          for s in (1, -1)]
        else:
            j = 1 if i == 0 else count - 2
            axis = unit(pos[j] - p)
            if count > 2:
                k = 2 if i == 0 else count - 3
                reference = pos[k] - pos[j]
            else:
                reference = np.array([1.0 if i == 0 else -1.0, 0.0, 0.0])
            first = -perpendicular(reference, axis)
            second = np.cross(axis, first)
            directions = [-axis / 3 + sine * (np.cos(a) * first
                          + np.sin(a) * second)
                          for a in 2 * np.pi * np.arange(3) / 3]
        atoms += [("H", p + r_xh * d) for d in directions]
    return atoms


def make_molecule(atoms, basis="def2-svp", spin=0):
    return gto.M(atom=[(s, tuple(10 * p)) for s, p in atoms], basis=basis,
                 unit="Angstrom", spin=spin, verbose=0)


def inverse_root(matrix):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors / np.sqrt(values)) @ vectors.T


def middle_gap(matrix):
    levels = np.linalg.eigvalsh(matrix)
    half = len(levels) // 2
    return levels[half] - levels[half - 1]


def participation(weights):
    return np.sum(weights) ** 2 / np.sum(weights ** 2)


def bond_weights(vector):
    return np.sum(vector.reshape(-1, 2) ** 2, axis=1)


def ideal_chain(v, g, bonds=N_BONDS):
    couplings = np.full(2 * bonds - 1, g)
    couplings[::2] = v
    return np.diag(couplings, 1) + np.diag(couplings, -1)


def analyse(symbol, r_xx=None, dihedral=180.0, basis="def2-svp"):
    default_xx, r_xh = LENGTHS[symbol]
    atoms = build_chain(symbol, N_ATOMS, r_xx or default_xx, r_xh, dihedral)
    mol = make_molecule(atoms, basis)
    mf = scf.RHF(mol).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    occupied = mf.mo_coeff[:, :nocc]
    overlap = mf.get_ovlp()
    fock = np.asarray(mf.get_fock())
    # orthonormal minimal valence space that contains every occupied orbital
    space = iao.iao(mol, occupied)
    space = space @ inverse_root(space.T @ overlap @ space)
    small_fock = EV * space.T @ fock @ space
    levels, vectors = np.linalg.eigh(small_fock)
    assert np.max(abs(levels[:nocc] - EV * mf.mo_energy[:nocc])) < 5e-3
    projected = space.T @ overlap @ occupied
    density = projected @ projected.T
    slices = iao.reference_mol(mol).aoslice_by_atom()[:, 2:4]
    hybrids = np.zeros((space.shape[1], 2 * N_BONDS))
    for b in range(N_BONDS):
        (a0, a1), (b0, b1) = slices[b], slices[b + 1]
        u, _, vt = np.linalg.svd(density[a0:a1, b0:b1])
        hybrids[a0:a1, 2 * b] = u[:, 0]
        hybrids[b0:b1, 2 * b + 1] = vt[0]
    hybrids = hybrids @ inverse_root(hybrids.T @ hybrids)
    for b in range(1, N_BONDS):
        if hybrids[:, 2 * b - 1] @ small_fock @ hybrids[:, 2 * b] > 0:
            hybrids[:, 2 * b:2 * b + 2] *= -1
    chain = hybrids.T @ small_fock @ hybrids
    near = np.diag(chain, 1)
    bonding = (hybrids[:, ::2] + hybrids[:, 1::2]) / np.sqrt(2)
    occupancy = 2 * np.diag(bonding.T @ density @ bonding)
    bond_energy = np.diag(bonding.T @ small_fock @ bonding)
    # orbitals odd under reflection in the chain plane have no backbone weight
    backbone = np.sum((hybrids.T @ vectors) ** 2, axis=0)
    top = max(i for i in range(nocc) if backbone[i] > 0.01)
    low = min(i for i in range(nocc, len(levels)) if backbone[i] > 0.01)
    return dict(mol=mol, mf=mf, space=space, hybrids=hybrids, chain=chain,
                v=near[::2].mean(), g=near[1::2].mean(),
                occupancy=occupancy.min(), chain_gap=middle_gap(chain),
                offset=bond_energy[1:-1].mean() - bond_energy[[0, -1]].mean(),
                top=levels[top], low=levels[low],
                gap=levels[low] - levels[top],
                weights=bond_weights(hybrids.T @ vectors[:, top]),
                share_top=backbone[top], share_low=backbone[low],
                filled=space @ vectors[:, top], empty=space @ vectors[:, low],
                lumo=EV * mf.mo_energy[nocc])


def pair_shift(data):
    """Singlet energy of one orbital pair minus its orbital gap, in eV."""
    i, a = data["filled"], data["empty"]
    vj, vk = data["mf"].get_jk(data["mol"], np.outer(i, i))
    return EV * (-(a @ vj @ a) + 2 * (a @ vk @ a))


def b3lyp_chain_gap(data):
    """Backbone gap of the B3LYP Fock operator on the Hartree-Fock density."""
    ks = dft.RKS(data["mol"])
    ks.xc = "b3lyp"
    ks.grids.level = 1
    ks = ks.density_fit(auxbasis=AUX)
    ks.with_df = data["mf"].with_df
    dm = np.asarray(data["mf"].make_rdm1())
    fock = np.asarray(ks.get_hcore()) + np.asarray(
        ks.get_veff(data["mol"], dm))
    orbitals = data["space"] @ data["hybrids"]
    return middle_gap(EV * orbitals.T @ fock @ orbitals)


def vertical_dissociation(symbol):
    atoms = build_chain(symbol, 2, *LENGTHS[symbol])
    whole = scf.RHF(make_molecule(atoms)).run()
    fragment = [atoms[i] for i in (0, 2, 3, 4)]
    radical = scf.UHF(make_molecule(fragment, spin=1)).run()
    assert whole.converged and radical.converged
    return EV * (2 * mp.MP2(radical).run().e_tot - mp.MP2(whole).run().e_tot)


def formula_levels(v, g):
    """Positive levels from the end condition, found by bracketing."""
    def condition(t):
        return v * np.sin((N_BONDS + 1) * t) + g * np.sin(N_BONDS * t)
    result = []
    for k in range(1, N_BONDS + 1):
        upper = k * np.pi / N_BONDS - (1e-6 if k == N_BONDS else 0)
        t = brentq(condition, k * np.pi / (N_BONDS + 1), upper, xtol=1e-14)
        result.append(np.sqrt(v * v + g * g + 2 * v * g * np.cos(t)))
    return np.sort(result)


carbon, silicon = analyse("C"), analyse("Si")
pair = (carbon, silicon)
ideal_gaps, long_gaps, local_shares = [], [], []
for data in pair:
    v, g = data["v"], data["g"]
    assert v < 0 and g < 0 and abs(g) < abs(v)
    matrix = ideal_chain(v, g)
    energies, orbitals = np.linalg.eigh(matrix)
    roots = formula_levels(v, g)
    assert np.allclose(energies[N_BONDS:], roots, atol=1e-8)
    assert np.allclose(energies[:N_BONDS], -roots[::-1], atol=1e-8)
    ideal_gaps.append(2 * roots[0])
    long_gaps.append(2 * (abs(v) - abs(g)))
    assert abs(middle_gap(ideal_chain(v, g, 400)) - long_gaps[-1]) < 5e-3
    # localized filled orbitals made by projecting separate bond functions
    filled = orbitals[:, :N_BONDS]
    bonds = np.kron(np.eye(N_BONDS), np.ones((2, 1)) / np.sqrt(2))
    local = filled @ (filled.T @ bonds)
    local = local @ inverse_root(local.T @ local)
    for sites in combinations(range(2 * N_BONDS), N_BONDS):
        assert abs(abs(np.linalg.det(filled[list(sites)]))
                   - abs(np.linalg.det(local[list(sites)]))) < 1e-10
    local_shares.append(min(bond_weights(local[:, b])[b]
                            for b in range(N_BONDS)))
    assert local_shares[-1] > 0.9
    assert data["occupancy"] > 1.85
    # mirror symmetry alone would force a participation number of only 2
    assert participation(data["weights"]) > 2.3

# spread at vanishing coupling, cut to two bonds when end bonds are detuned
weak = ideal_chain(-1.0, -1e-3)
weak_spread = participation(bond_weights(
    np.linalg.eigh(weak)[1][:, N_BONDS - 1]))
assert abs(weak_spread - 2 * (N_BONDS + 1) / 3) < 0.01
detuned = weak.copy()
for site in (0, 1, -2, -1):
    detuned[site, site] = -0.1
detuned_spread = participation(bond_weights(
    np.linalg.eigh(detuned)[1][:, N_BONDS - 1]))
assert detuned_spread < 2.1

# exchange one coupling at a time, then weaken real carbon bonds by stretching
swap_v = middle_gap(ideal_chain(silicon["v"], carbon["g"]))
swap_g = middle_gap(ideal_chain(carbon["v"], silicon["g"]))
assert swap_v < ideal_gaps[0]
assert abs(swap_v - ideal_gaps[0]) > abs(swap_g - ideal_gaps[0])
long_cc = 1.15 * LENGTHS["C"][0]
stretched = analyse("C", r_xx=long_cc)
for key in ("chain_gap", "gap"):
    assert stretched[key] < carbon[key]
    assert silicon[key] < carbon[key]
assert abs(stretched["v"]) < abs(carbon["v"])
assert abs(silicon["v"]) < abs(carbon["v"])
assert ideal_gaps[1] < ideal_gaps[0]

# sizes of omitted effects
shifts = [pair_shift(data) for data in pair]
assert silicon["gap"] + shifts[1] < carbon["gap"] + shifts[0]
b3lyp_gaps = [b3lyp_chain_gap(data) for data in pair]
assert b3lyp_gaps[1] < b3lyp_gaps[0]
gauche = analyse("Si", dihedral=60.0)
diffuse_exponent = 0.04
diffuse_basis = {"C": gto.basis.load("def2-svp", "C")
                 + [[0, [diffuse_exponent, 1.0]], [1, [diffuse_exponent, 1.0]]],
                 "H": "def2-svp"}
diffuse = analyse("C", basis=diffuse_basis)
assert carbon["lumo"] - diffuse["lumo"] > abs(carbon["low"] - diffuse["low"])
dissociation = [vertical_dissociation(s) for s in ("C", "Si")]
assert dissociation[1] < dissociation[0]


def row(label, values, digits=3):
    print(f"{label}: C {values[0]:.{digits}f} | Si {values[1]:.{digits}f}")


def both(key):
    return [data[key] for data in pair]


print(f"Backbone atoms {N_ATOMS}, backbone bonds {N_BONDS} (counts)")
row("X-X length (nm)", [LENGTHS[s][0] for s in ("C", "Si")])
row("X-H length (nm)", [LENGTHS[s][1] for s in ("C", "Si")])
print("HF/def2-SVP, all-anti pentane (C) and pentasilane (Si)")
row("Coupling inside bond v (eV)", both("v"))
row("Coupling on one atom g (eV)", both("g"))
row("Ratio g/v (no unit)", [d["g"] / d["v"] for d in pair])
row("Smallest bond occupancy (electrons)", both("occupancy"))
for b in range(N_BONDS):
    row(f"Top filled orbital, weight on bond {b + 1} (no unit)",
        [d["weights"][b] for d in pair])
row("Top filled orbital, participation (bonds)",
    [participation(d["weights"]) for d in pair])
row("Top filled orbital, backbone share (no unit)", both("share_top"))
row("Low empty valence orbital, backbone share (no unit)", both("share_low"))
row("Top filled backbone-symmetry level (eV)", both("top"))
row("Low empty valence backbone-symmetry level (eV)", both("low"))
row("Gap, ideal chain (eV)", ideal_gaps)
row("Gap, infinite ideal chain (eV)", long_gaps)
row("Gap, projected backbone (eV)", both("chain_gap"))
row("Gap, backbone-symmetry valence levels (eV)", both("gap"))
row("Localized chain orbital, own-bond share (no unit)", local_shares)
print(f"Participation at g/v = 0.001: {weak_spread:.3f} bonds")
print(f"Same, end bonds lowered by 0.1|v|: {detuned_spread:.3f} bonds")
print(f"Ideal gap, Si v with C g: {swap_v:.3f} eV")
print(f"Ideal gap, C v with Si g: {swap_g:.3f} eV")
print(f"Stretched pentane C-C length: {long_cc:.4f} nm")
print(f"Stretched pentane v: {stretched['v']:.3f} eV")
print(f"Stretched pentane g: {stretched['g']:.3f} eV")
print(f"Stretched pentane projected gap: {stretched['chain_gap']:.3f} eV")
print(f"Stretched pentane backbone-symmetry valence gap: {stretched['gap']:.3f} eV")
row("MP2 vertical X-X dissociation, X2H6 (eV)", dissociation)
print("Sizes of effects left out")
row("Inner minus end bond energy (eV)", both("offset"))
row("Singlet pair energy minus orbital gap (eV)", shifts)
row("Singlet pair energy (eV)", [d["gap"] + s for d, s in zip(pair, shifts)])
row("Projected gap, one-step B3LYP (eV)", b3lyp_gaps)
print(f"All-gauche Si5H12 projected gap: {gauche['chain_gap']:.3f} eV")
print(f"All-gauche Si5H12 top filled level: {gauche['top']:.3f} eV")
row("Lowest canonical empty level, def2-SVP (eV)", both("lumo"))
print(f"Added C s and p exponent: {diffuse_exponent:.3f} bohr^-2")
print(f"Pentane lowest empty, diffuse basis: {diffuse['lumo']:.3f} eV")
print(f"Pentane low valence level, diffuse basis: {diffuse['low']:.3f} eV")
print("every check passed")
```

Printed output:

```
Backbone atoms 5, backbone bonds 4 (counts)
X-X length (nm): C 0.153 | Si 0.235
X-H length (nm): C 0.109 | Si 0.148
HF/def2-SVP, all-anti pentane (C) and pentasilane (Si)
Coupling inside bond v (eV): C -18.446 | Si -11.208
Coupling on one atom g (eV): C -0.978 | Si -1.911
Ratio g/v (no unit): C 0.053 | Si 0.171
Smallest bond occupancy (electrons): C 1.987 | Si 1.987
Top filled orbital, weight on bond 1 (no unit): C 0.160 | Si 0.193
Top filled orbital, weight on bond 2 (no unit): C 0.235 | Si 0.265
Top filled orbital, weight on bond 3 (no unit): C 0.235 | Si 0.265
Top filled orbital, weight on bond 4 (no unit): C 0.160 | Si 0.193
Top filled orbital, participation (bonds): C 3.861 | Si 3.905
Top filled orbital, backbone share (no unit): C 0.790 | Si 0.916
Low empty valence orbital, backbone share (no unit): C 0.107 | Si 0.852
Top filled backbone-symmetry level (eV): C -11.807 | Si -9.675
Low empty valence backbone-symmetry level (eV): C 13.701 | Si 5.039
Gap, ideal chain (eV): C 35.321 | Si 19.396
Gap, infinite ideal chain (eV): C 34.937 | Si 18.593
Gap, projected backbone (eV): C 29.308 | Si 16.169
Gap, backbone-symmetry valence levels (eV): C 25.508 | Si 14.714
Localized chain orbital, own-bond share (no unit): C 1.000 | Si 0.996
Participation at g/v = 0.001: 3.334 bonds
Same, end bonds lowered by 0.1|v|: 2.000 bonds
Ideal gap, Si v with C g: 20.852 eV
Ideal gap, C v with Si g: 33.842 eV
Stretched pentane C-C length: 0.1759 nm
Stretched pentane v: -13.800 eV
Stretched pentane g: -1.624 eV
Stretched pentane projected gap: 21.778 eV
Stretched pentane backbone-symmetry valence gap: 20.891 eV
MP2 vertical X-X dissociation, X2H6 (eV): C 4.831 | Si 3.194
Sizes of effects left out
Inner minus end bond energy (eV): C 0.013 | Si 0.053
Singlet pair energy minus orbital gap (eV): C -6.344 | Si -4.900
Singlet pair energy (eV): C 19.164 | Si 9.815
Projected gap, one-step B3LYP (eV): C 18.607 | Si 9.404
All-gauche Si5H12 projected gap: 17.495 eV
All-gauche Si5H12 top filled level: -10.175 eV
Lowest canonical empty level, def2-SVP (eV): C 4.767 | Si 2.829
Added C s and p exponent: 0.040 bohr^-2
Pentane lowest empty, diffuse basis: 2.075 eV
Pentane low valence level, diffuse basis: 13.684 eV
every check passed
```
